\section*{Why a tilted silicon interface suppresses valley splitting in larger dots}

\section{The situation}

An electron is held in a silicon quantum well under a silicon--germanium barrier, and gates confine it sideways into a dot. Tensile strain in the well leaves two conduction-band valleys lowest, at wave numbers $+k_0$ and $-k_0$ along the growth axis $z$. The interface couples them and splits the ground level. A spin qubit needs this valley splitting to be large enough that the upper valley state stays out of the way.

Wafers are cut slightly off the crystal axis, so the interface is tilted by a small angle $\theta$. The tilt is the same under a small dot and a large one, and it hardly changes the interface at any one point. Why, then, does the larger dot lose more of its splitting? The answer lies in the phase of the coupling. Three further contributions (atomic steps, orbital mixing and alloy disorder) decide how far that answer can be used.

\section{The flat interface}

Let the two valley states share one envelope,
\begin{equation}
\psi_\pm(\mathbf r)=e^{\pm i k_0 z}\,\varphi(z)\,g(x,y),\qquad
|g|^2=\rho(r)=\frac{e^{-r^2/l^2}}{\pi l^2},
\end{equation}
where $r^2=x^2+y^2$ and $\varphi$ and $g$ are normalized. The lattice-periodic parts of the Bloch functions are left out. The density $\rho$ belongs to the ground state of a parabolic dot with transverse mass $m_t$, whose orbital spacing is $\hbar\omega=\hbar^2/(m_t l^2)$.

The vertical potential $V(z)$, barrier plus electric field, couples the valleys by
\begin{equation}
\Delta_0=\langle\psi_+|V|\psi_-\rangle=\int|\varphi(z)|^2V(z)\,e^{-2ik_0z}\,dz .
\end{equation}
The factor $e^{-2ik_0z}$ oscillates fast, so only sharp features of the integrand, here the interface, contribute appreciably. The two states have equal energy without the coupling. First-order degenerate perturbation theory therefore diagonalizes
\begin{equation}
\begin{pmatrix}0&\Delta\\ \Delta^*&0\end{pmatrix},\qquad
E^2-|\Delta|^2=0,\qquad E=\pm|\Delta| ,
\end{equation}
and the splitting is $E_v=2|\Delta|$. For a flat interface $\Delta=\Delta_0$. The phase of $\Delta_0$ has no effect on the energy as long as it is the same everywhere.

\section{The tilt turns the phase}

Now let the interface lie at height $z_I$, with the potential and the envelope moving with it. Substituting $z=z_I+\zeta$,
\begin{equation}
\int|\varphi(z-z_I)|^2V(z-z_I)e^{-2ik_0z}dz
=e^{-2ik_0z_I}\int|\varphi(\zeta)|^2V(\zeta)e^{-2ik_0\zeta}d\zeta
=\Delta_0e^{-2ik_0z_I}.
\label{shift}
\end{equation}
The local coupling keeps its magnitude and turns its phase.

For a smooth plane $z_I=x\tan\theta$. The dot averages the local coupling over its density:
\begin{equation}
\Delta=\Delta_0\int\rho(r)\,e^{-iqx}\,dx\,dy,\qquad q=2k_0\tan\theta .
\end{equation}
The $y$ integral of $e^{-y^2/l^2}$ is $\sqrt\pi\,l$. The part of $e^{-iqx}$ odd in $x$ integrates to zero, which leaves $\Delta=\Delta_0I(q)$ with
\begin{equation}
I(q)=\frac{1}{\sqrt\pi\,l}\int_{-\infty}^{\infty}e^{-x^2/l^2}\cos(qx)\,dx,\qquad I(0)=1 .
\end{equation}
Differentiate with respect to $q$, use $x e^{-x^2/l^2}=-\tfrac{l^2}{2}\frac{d}{dx}e^{-x^2/l^2}$, and integrate by parts. The boundary terms vanish:
\begin{align}
I'(q)&=-\frac{1}{\sqrt\pi\,l}\int x\,e^{-x^2/l^2}\sin(qx)\,dx
=\frac{l^2}{2}\frac{1}{\sqrt\pi\,l}\int\Big(\frac{d}{dx}e^{-x^2/l^2}\Big)\sin(qx)\,dx\nonumber\\
&=-\frac{q l^2}{2}\,\frac{1}{\sqrt\pi\,l}\int e^{-x^2/l^2}\cos(qx)\,dx=-\frac{ql^2}{2}I(q).
\end{align}
Hence $I(q)=e^{-q^2l^2/4}$. Inserting $q=2k_0\tan\theta$,
\begin{equation}
\boxed{\;E_v(\theta)=2|\Delta_0|\,e^{-(k_0l\tan\theta)^2}\simeq 2|\Delta_0|\,e^{-(k_0\theta l)^2}\;}
\label{main}
\end{equation}
for $\theta\ll1$. The factor multiplies the splitting itself, not its square.

Each patch of interface contributes an arrow of the same length in the complex plane, and the arrow turns by $2k_0\theta l$ over a distance $l$. A dot with $l\ll1/(k_0\theta)$ sees nearly parallel arrows and loses only the fraction $(k_0\theta l)^2$. A dot with $l\gg1/(k_0\theta)$ covers arrows that point in all directions, and they cancel. The interface under the large dot is locally as good as under the small one; the large dot adds up more of its phases.

Moving the dot by $x_0$ multiplies $\Delta$ by $e^{-iqx_0}$ and leaves $E_v$ unchanged. This also covers a field that points along $z$ instead of along the interface normal. The electron then feels an extra potential linear in $x$, which displaces a parabolic dot without changing its shape.

\section{Numbers for a smooth plane}

Take rough typical values: lattice constant $a=0.543$ nm, $k_0=0.85\times2\pi/a=9.836$ nm$^{-1}$, tilt $0.30^\circ=5.236$ mrad, barrier 150 meV at a germanium fraction of 0.30, and vertical field 0.03 MV/cm. The masses are $m_l=0.916$ along $z$ and $m_t=0.19$ sideways, in electron masses.

The flat splitting needs a vertical model. I use a chain with one orbital per atomic layer, layer spacing $h=a/4$, and hoppings $t_1$ and $t_2$ to first and second neighbours:
\begin{equation}
\varepsilon(k)=2t_1\cos kh+2t_2\cos2kh .
\end{equation}
Its slope is $-2h\sin(kh)\,(t_1+4t_2\cos kh)$, so a minimum at $k_0$ requires $t_1=-4t_2\cos k_0h$. With that value the curvature at $k_0$ is
\begin{equation}
-2h^2(t_1\cos k_0h+4t_2\cos2k_0h)=8h^2t_2\sin^2k_0h=\frac{\hbar^2}{m_l},
\end{equation}
where $\cos2k_0h=2\cos^2k_0h-1$ was used. This fixes $t_2=0.597$ eV and $t_1=-0.557$ eV. Diagonalizing the chain with a sharp barrier, the field and a thick well gives a lowest pair split by $2|\Delta_0|=419\ \mu$eV. The next level lies 12 meV higher. The chain is a minimal model, so this splitting sets a scale and does not predict a device.

For $l=20$ nm,
\begin{equation}
(k_0\theta l)^2=(9.836\times0.005236\times20)^2=1.061,\qquad
E_v=419\,e^{-1.061}=145\ \mu\text{eV}.
\end{equation}
The crossover size is $1/(k_0\theta)=19.4$ nm. At $l=10$ nm the factor is 0.767, and at 40 nm it is 0.014. Tilt and field are held fixed in this comparison.

\section{First correction: atomic steps}

A crystal interface cannot follow a smooth plane. It is a staircase with steps of height $h=0.136$ nm and, if the steps are straight and evenly spaced, terraces of width $w=h/\tan\theta=25.9$ nm. By Eq.~(\ref{shift}) each step turns the phase by $\phi=2k_0h=0.85\pi$, almost a reversal of sign.

Let $u=x/w+s$, where $s$ fixes the position of the steps. The interface height is $h$ times the integer part of $u$, which equals $u$ minus its fractional part $\{u\}$. The local phase factor is then $e^{-i\phi u}e^{i\phi\{u\}}$. The second factor has period 1 in $u$ and can be written as $\sum_nc_ne^{2\pi inu}$ with
\begin{equation}
c_n=\int_0^1e^{i(\phi-2\pi n)t}dt=\frac{e^{i\phi}-1}{i(\phi-2\pi n)} .
\end{equation}
Each term is a pure wave in $x$ with wave number $q_n=(\phi-2\pi n)/w$, and its Gaussian average is known from $I(q)$:
\begin{equation}
\frac{\Delta}{\Delta_0}=\sum_nc_n\,e^{-i(\phi-2\pi n)s}\,e^{-q_n^2l^2/4}.
\label{stairs}
\end{equation}
Since $q_0=2k_0h/w=2k_0\tan\theta$, the $n=0$ term carries the exponential of the smooth plane.

\textit{Many steps under the dot.} The $n=0$ term has the smallest $|q_n|$ and survives. The exponent is unchanged, and the prefactor becomes
\begin{equation}
|c_0|=\frac{|e^{i\phi}-1|}{\phi}=\frac{\sin(\phi/2)}{\phi/2}=0.728 .
\end{equation}

\textit{A few steps.} The next term has $|q_1|/q_0=1.15/0.85$ and $|c_1|/|c_0|=0.85/1.15=0.739$. Relative to the first term its size is
\begin{equation}
0.739\,\exp\!\Big[-\Big(\frac{1.15^2}{0.85^2}-1\Big)(k_0\theta l)^2\Big]
=0.739\,e^{-0.830\times1.061}=0.31
\end{equation}
at $l=20$ nm. The relative phase of the two terms turns with $s$, so they add or subtract. The splitting ranges over $419\times0.728\times0.346\,(1\pm0.31)$, or 73 to 138 $\mu$eV, according to where the steps lie.

\textit{A dot smaller than a terrace.} Here Eq.~(\ref{main}) does not apply. In the middle of a terrace the dot sees one phase and keeps the flat splitting. Centred on a step it sees two equal halves, and
\begin{equation}
\frac{|\Delta|}{|\Delta_0|}=\frac{|1+e^{-i\phi}|}{2}=\cos\frac{\phi}{2}=0.233,
\end{equation}
which leaves 98 $\mu$eV. A small dot is therefore safe from the tilt only if no step runs beneath it.

All this assumes that a step does nothing but turn the phase. To examine that, I diagonalized a two-dimensional lattice in $x$ and $z$, made of the same vertical chain with lateral hopping, a parabolic dot and real steps, with the field normal to the mean plane and a terrace centred under the dot. The splitting is 138.2 $\mu$eV at $l=20$ nm. A model with two valleys moving along $x$ only, with a phase jump $\phi$ at each step and the small sawtooth potential that the field makes on the staircase, gives 138.0 $\mu$eV. At $l=10$ nm the values are 357.9 and 358.1 $\mu$eV. Both models use the same lateral grid, of spacing $l/10$, so they agree with each other more closely than either is converged: on a finer grid that places the steps correctly, both give 136 to 137 $\mu$eV at 20 nm and 366 $\mu$eV at 10 nm. For these two dots, with a terrace centred, the phase jump accounts for the effect of the steps on the coupling. When the steps are shifted, the splitting in the two-valley model falls to as little as 72 $\mu$eV at 20 nm and 97 $\mu$eV at 10 nm; the two-dimensional lattice was not diagonalized for those positions.

\section{Second correction: orbital mixing}

First-order theory keeps the orbital ground state fixed. A rotating coupling $\Delta_0e^{-iqx}$ also connects it to excited orbitals $n$. In second order the electron changes valley twice and returns to the valley it started from, with the shift
\begin{equation}
-\sum_{n\ge1}\frac{|\Delta_0|^2\,|\langle n|e^{\mp iqx}|0\rangle|^2}{n\hbar\omega}.
\end{equation}
The orbitals are real, so the matrix elements for the two signs are complex conjugates and both valleys shift equally. The splitting is first corrected in third order, by terms of size $|\Delta_0|^3/(\hbar\omega)^2$.

The orbital spacing falls as $1/l^2$, so the ratio $|\Delta_0|/\hbar\omega$ grows with the dot: 0.05 at 10 nm, 0.21 at 20 nm and 0.84 at 40 nm. Diagonalizing the two-valley Hamiltonian on a grid in $x$ for the smooth plane changes 145 to 143 $\mu$eV at $l=20$ nm, and 6.0 to 7.2 $\mu$eV at 40 nm. The second change is 20\% of the first-order value. The exponential still gives the right scale there, but perturbation theory no longer justifies it.

\section{Third contribution: alloy disorder}

The barrier is a random alloy. Each atomic site is germanium ($c_i=1$) with probability $X=0.30$, or silicon ($c_i=0$). If the band edge rises linearly with composition, its slope is $U=0.150/0.30=0.5$ eV. The deviation from the mean alloy adds the coupling
\begin{equation}
\delta\Delta=\sum_iU(c_i-X)\,A\,p_{j(i)}\,\rho(\mathbf r_i)\,e^{-2ik_0z_i},
\end{equation}
where $A=a^2/2$ is the area per atom in a layer and $p_j$ is the probability of finding the electron in layer $j$. The sites are independent, with variance $X(1-X)$, so cross terms vanish in the mean square and every phase factor meets its own conjugate. The sum over sites in a layer becomes $A^2\sum\rho^2\simeq A\int\rho^2d^2r$, with
\begin{equation}
\int\rho^2\,d^2r=\frac{1}{\pi^2l^4}\int_0^\infty e^{-2r^2/l^2}\,2\pi r\,dr=\frac{1}{2\pi l^2} .
\end{equation}
Therefore
\begin{equation}
\langle|\delta\Delta|^2\rangle=\frac{U^2X(1-X)A}{2\pi l^2}\sum_{j\,\in\,\text{barrier}}p_j^2 .
\end{equation}
No phase is left, so tilt cannot suppress this part. Its rms value falls only as $1/l$, because the dot averages over more atoms. With $p_j$ from the chain, averaged over the two states of the lowest pair so that their opposite valley oscillations cancel, disorder alone gives an rms splitting $2\langle|\delta\Delta|^2\rangle^{1/2}$ of 8.9 $\mu$eV at $l=20$ nm and 4.4 $\mu$eV at 40 nm.

\section{Weighing the contributions}

All splittings are in $\mu$eV. The staircase column is first order and spans all step positions.

\begin{center}
\begin{tabular}{rcccc}
$l$ (nm) & plane & with mixing & staircase & disorder (rms)\\
5 & 392 & 392 & 98--419 & 35\\
10 & 321 & 321 & 98--366 & 18\\
20 & 145 & 143 & 73--138 & 8.9\\
30 & 39 & 40 & 25--31 & 5.9\\
40 & 6.0 & 7.2 & 4.3--4.5 & 4.4
\end{tabular}
\end{center}

At $l=5$ and 10 nm, well below the terrace width, the position of the steps matters more than the smooth average. Around $l=20$ to 30 nm phase cancellation governs the result, and the staircase lowers it by a further 5 to 50 per cent, depending on size and step position. At 40 nm the ordered part has dropped to the level of the disorder, so the exponential no longer describes the total splitting. Both are then below the thermal energy at 0.1 K, which is 8.6 $\mu$eV.

Gate-defined Si/SiGe dots have orbital spacings of very roughly 1 to 2 meV, which in this model means $l$ of about 14 to 20 nm. The rows at 5 and 40 nm, with spacings of 16 and 0.25 meV, are far from typical and serve as limits. Real splittings range very roughly from tens to a few hundred $\mu$eV. One assumption that real devices break is the sharp interface: germanium spreads over several layers, which weakens $\Delta_0$ and lets the electron meet more alloy. The effect can be drastic, and its size depends on the shape of the profile. If the germanium fraction follows the smooth profile $X/(1+e^{z/\tau})$, the same chain gives a flat splitting of only 7 to 9 $\mu$eV for a width $4\tau=0.4$ nm, about three layers, depending on where the centre of the profile lies between atomic layers. For 0.8 nm it gives less than 0.1 $\mu$eV. The rms disorder splitting at $l=20$ nm meanwhile rises to 14 and 21 $\mu$eV. For this profile and dot size disorder then contributes more than the ordered coupling even without a tilt, and Eq.~(\ref{main}) describes only the smaller, ordered part. A profile with kinks, such as a linear ramp, can lose much less, because the Fourier components of a kink fall off only as a power of the wave number. The numbers in the table therefore belong to a nearly atomically sharp interface. Real steps also wander and bunch, so the range quoted for a regular staircase is not a bound for a device.

Where the ordered coupling dominates, tighter confinement at fixed tilt and field protects the splitting once $l$ is brought well below $1/(k_0\theta)$, provided that the dot does not then sit on a step. If disorder clearly exceeds even the flat-interface coupling $|\Delta_0|$, reducing the tilt gains little; the smoothly graded interface of width 0.8 nm described above is of this kind at $l=20$ nm. If it dominates only because the tilt has suppressed the ordered part, as in a large dot here, reducing the tilt restores that part.

Numerical values quoted here were computed with a short program.
